**Conservative pore infiltration with a located closure event**

The program solves quasi-steady Knudsen diffusion and first-order wall deposition in a blind cylindrical pore. Here $y$ is depth divided by pore length, $\phi$ is radius divided by initial radius, $u$ is concentration divided by its mouth value, $\theta$ is time divided by the uniform-pore sealing time, and $\Phi$ is the initial Thiele modulus. It asserts non-negative radii at every step, agreement between integrated influx and deposited volume, and the classical initial Thiele flux. It also compares the moving-wall solution with independent Chebyshev collocation and with an exact flared-pore solution, and asserts second-order time accuracy on the latter. Further assertions cover mesh refinement, the approach to the small-modulus void law, the linear fall of influx at closure, and the faults of an explicit porosity update and an old-perimeter balance. For the worked pore with $\Phi=0.976$, the output shows mouth sealing after 139 h with 29.0% of the initial pore volume trapped. A narrowing pore with $\Phi=0.1$ closes first at its blind end, so the program reports the depth of the first closure as well as its time.

## Numerical check

```python
"""Conservative infiltration of a blind cylindrical pore with moving walls.

Result under test: a midpoint finite-volume scheme balances precursor influx
with deposited volume, keeps every radius non-negative without clipping, and
locates the first closure of the pore in time and depth.

Scaled symbols: y = depth / pore length, radius = r / r0,
u = concentration / mouth concentration,
theta = time * k * Vm * c0 / r0   (k wall reaction velocity, Vm molar volume),
modulus^2 = 2 k L^2 / (r0 D0)     (D0 Knudsen diffusivity at radius r0).
Model: (radius^3 u')' = modulus^2 radius u,  d(radius)/d(theta) = -u,
       u(0) = 1,  u'(1) = 0.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BarycentricInterpolator


def make_mesh(intervals):
    """Nodes clustered at the mouth, with cell faces midway between nodes."""
    y = (np.arange(intervals + 1) / intervals) ** 2
    faces = np.concatenate(([0.0], 0.5 * (y[1:] + y[:-1]), [1.0]))
    return y, np.diff(faces)


def solve_gas(radius, modulus, mesh):
    """Subtraction-free solve; returns concentrations and total influx."""
    y, volume = mesh
    a, b = radius[:-1], radius[1:]
    conductance = (0.5 * a * b * (a + b) / np.diff(y)).tolist()
    sink = (modulus**2 * radius * volume).tolist()
    admittance = sink[-1]
    transmission = [0.0] * len(conductance)
    for j in range(len(conductance) - 1, -1, -1):
        g = conductance[j]
        transmission[j] = g / (g + admittance)
        admittance = sink[j] + transmission[j] * admittance
    u = np.concatenate(([1.0], np.cumprod(transmission)))
    return u, admittance


def advance(radius, u, modulus, mesh, step_cap, life_fraction):
    """One implicit midpoint step, limited by the shortest local lifetime."""
    for _ in range(300):
        step = min(step_cap, life_fraction * (radius / u).min())
        middle = radius - 0.5 * step * u
        u_next, influx = solve_gas(middle, modulus, mesh)
        change = np.max(np.abs(u_next - u))
        u = u_next
        if change < 1e-12:
            break
    else:
        raise RuntimeError("midpoint iteration did not converge")
    life = radius / u
    step = min(step_cap, life_fraction * life.min())
    return radius * (1.0 - step / life), u, influx, step


def march(start, modulus, mesh, step_max, theta_end=None):
    """March to theta_end, or to the first closure if theta_end is None."""
    radius, u = start.copy(), np.ones_like(start)
    theta, total_influx, history = 0.0, 0.0, []
    while True:
        cap = step_max if theta_end is None else min(step_max, theta_end - theta)
        fraction = 0.1 if radius.min() > 1e-5 else 1.0
        new, u, influx, step = advance(radius, u, modulus, mesh, cap, fraction)
        assert new.min() >= 0.0
        history.append((0.5 * (radius[0] + new[0]), influx))
        total_influx += influx * step
        theta += step
        radius = new
        closed = radius.min() == 0.0
        if closed or (theta_end is not None and theta_end - theta < 1e-12):
            break
    deposit = 0.5 * modulus**2 * np.sum(mesh[1] * (start**2 - radius**2))
    return {"radius": radius, "theta": theta, "influx": total_influx,
            "ledger": abs(total_influx / deposit - 1.0),
            "node": int(np.argmin(radius)) if closed else None,
            "void": float(np.sum(mesh[1] * radius**2)),
            "history": np.array(history)}


def collocation_radius(modulus, theta_end, order=24, steps=60):
    """Independent solution: Chebyshev collocation and Runge-Kutta steps."""
    k = np.arange(order + 1)
    y = 0.5 * (1.0 - np.cos(np.pi * k / order))
    weight = np.where((k == 0) | (k == order), 2.0, 1.0) * (-1.0) ** k
    gap = y[:, None] - y[None, :] + np.eye(order + 1)
    derivative = np.outer(weight, 1.0 / weight) / gap
    derivative -= np.diag(derivative.sum(axis=1))

    def wall_speed(radius):
        matrix = derivative @ (radius[:, None] ** 3 * derivative)
        matrix -= np.diag(modulus**2 * radius)
        matrix[0] = np.eye(order + 1)[0]
        matrix[-1] = derivative[-1]
        right = np.zeros(order + 1)
        right[0] = 1.0
        return -np.linalg.solve(matrix, right)

    radius, h = np.ones(order + 1), theta_end / steps
    for _ in range(steps):
        k1 = wall_speed(radius)
        k2 = wall_speed(radius + 0.5 * h * k1)
        k3 = wall_speed(radius + 0.5 * h * k2)
        k4 = wall_speed(radius + h * k3)
        radius = radius + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return y, radius


# Physical parameters of the worked example (SI units)
r0, length, temperature = 0.5e-6, 2.0e-3, 1200.0
precursor_pressure, total_pressure = 100.0, 1000.0
molar_mass, collision_diameter = 0.100, 0.5e-9
k_wall, molar_volume, preform_porosity = 1.0e-5, 1.0e-5, 0.40
speed = np.sqrt(8 * constants.R * temperature / (np.pi * molar_mass))
diffusivity = 2.0 / 3.0 * r0 * speed
c0 = precursor_pressure / (constants.R * temperature)
free_path = constants.k * temperature / (
    np.sqrt(2) * np.pi * collision_diameter**2 * total_pressure)
modulus = np.sqrt(2 * k_wall * length**2 / (r0 * diffusivity))
time_unit = r0 / (k_wall * molar_volume * c0)

mesh = make_mesh(200)
y = mesh[0]
uniform = np.ones_like(y)

# Classical Thiele flux for the unfilled pore
u_start, flux_start = solve_gas(uniform, modulus, mesh)
flux_thiele = modulus * np.tanh(modulus)
assert abs(flux_start / flux_thiele - 1) < 1e-4

# Worked example: uniform pore to closure, with a coarser run as a check
main = march(uniform, modulus, mesh, 0.005)
coarse_mesh = make_mesh(100)
coarse = march(np.ones(101), modulus, coarse_mesh, 0.01)
assert main["node"] == 0 and abs(main["theta"] - 1) < 1e-10
assert main["ledger"] < 1e-10
assert abs(main["void"] - coarse["void"]) < 5e-4

# Physical molar ledger: integrated mouth flux against filled volume
moles_in = (np.pi * r0**2 * diffusivity * c0 / length
            * time_unit * main["influx"])
moles_solid = np.pi * r0**2 * length * (1 - main["void"]) / molar_volume
assert abs(moles_in / moles_solid - 1) < 1e-10

# Independent spectral solution for the half-way state
y_spectral, radius_spectral = collocation_radius(modulus, 0.5)
half = march(uniform, modulus, mesh, 0.005, theta_end=0.5)
reference = BarycentricInterpolator(y_spectral, radius_spectral)(y)
spectral_error = np.max(np.abs(half["radius"] - reference))
assert spectral_error < 1e-4

# Exact flared-pore solution, to closure and for the order in time
flare = y * (2 - y)
flared_start = np.sqrt(1 + flare)
flared = march(flared_start, 1.0, mesh, 0.005)
exact_error = np.max(np.abs(flared["radius"]**2 - flare))
assert flared["node"] == 0 and exact_error < 1e-4
errors = []
for step in (0.05, 0.025):
    run = march(flared_start, 1.0, mesh, step, theta_end=0.5)
    errors.append(np.max(np.abs(run["radius"]**2 - 0.25 - flare)))
error_ratio = errors[0] / errors[1]
assert 3.5 < error_ratio < 4.5

# Trapped void fraction against modulus, and its small-modulus limit
scan = {m: march(uniform, m, mesh, 0.005) for m in (0.05, 0.1, 0.3, 1.0, 3.0)}
limit_ratio = {m: run["void"] / (2 * m**2 / 3) for m, run in scan.items()}
for run in scan.values():
    assert run["node"] == 0 and run["ledger"] < 1e-10
assert abs(limit_ratio[0.05] - 1) < 0.1
assert abs(limit_ratio[0.05] - 1) < 0.75 * abs(limit_ratio[0.1] - 1)

# Influx proportional to the remaining mouth radius just before closure
mouth, influx_history = main["history"][::-1].T
slopes = [np.interp(m, mouth, influx_history / mouth) for m in (0.01, 0.001)]
assert abs(slopes[0] / slopes[1] - 1) < 0.05

# A narrowing pore at small modulus must close at its blind end
taper = march(1 - 0.5 * y, 0.1, mesh, 0.005)
assert taper["node"] == len(y) - 1 and taper["theta"] > 0.5
assert taper["ledger"] < 1e-10

# Faulty scheme 1: explicit porosity update at the mouth, where u = 1
explicit_step, porosity = 0.01, 1.0
while porosity > 0:
    porosity -= 2 * explicit_step * np.sqrt(porosity)
assert porosity < 0

# Faulty scheme 2: old perimeter in the gas balance, new radius in the solid
lag_step = 0.05
lagged = uniform - lag_step * u_start
lag_deposit = 0.5 * modulus**2 * np.sum(mesh[1] * (1 - lagged**2))
lag_defect = flux_start * lag_step / lag_deposit - 1
assert abs(lag_defect) > 1e-3

print(f"initial pore radius: {r0*1e6:.2f} um; pore depth: {length*1e3:.1f} mm")
print(f"temperature: {temperature:.0f} K; molar mass: {molar_mass:.3f} kg/mol")
print(f"precursor pressure: {precursor_pressure:.0f} Pa;"
      f" total pressure: {total_pressure:.0f} Pa")
print(f"wall reaction velocity: {k_wall:.1e} m/s")
print(f"solid molar volume: {molar_volume:.1e} m^3/mol")
print(f"collision diameter: {collision_diameter*1e9:.2f} nm;"
      f" mean free path: {free_path*1e6:.2f} um")
print(f"mean molecular speed: {speed:.2f} m/s")
print(f"initial Knudsen diffusivity: {diffusivity:.4e} m^2/s")
print(f"mouth concentration: {c0:.5e} mol/m^3")
print(f"gas-to-solid inventory ratio Vm*c0: {molar_volume*c0:.3e}")
print(f"gas response time L^2/D0: {length**2/diffusivity:.4e} s")
print(f"Thiele modulus: {modulus:.5f}")
print(f"initial effectiveness tanh(Phi)/Phi: {np.tanh(modulus)/modulus:.5f}")
print(f"initial scaled influx, solver: {flux_start:.6f};"
      f" Phi*tanh(Phi): {flux_thiele:.6f}")
print(f"initial wall growth rate at mouth: {r0/time_unit:.4e} m/s")
print(f"mesh intervals: {len(y)-1}; largest scaled time step: 0.005")
print(f"closing node: {main['node']} (0 = mouth);"
      f" scaled closing time: {main['theta']:.10f}")
print(f"sealing time: {main['theta']*time_unit:.5e} s"
      f" = {main['theta']*time_unit/3600:.2f} h")
for j in (0, 20, 50, 100, 200):
    print(f"sealed radius at depth {y[j]*length*1e3:.4f} mm:"
          f" {main['radius'][j]*r0*1e6:.5f} um")
print(f"trapped fraction of initial pore volume: {main['void']:.5f}")
print(f"same on half the mesh and double step: {coarse['void']:.5f}")
print(f"preform porosity: {preform_porosity:.2f} initial,"
      f" {preform_porosity*main['void']:.5f} trapped")
print(f"precursor entering one pore: {moles_in:.6e} mol")
print(f"precursor equivalent of deposit: {moles_solid:.6e} mol")
print(f"relative ledger mismatch: {main['ledger']:.1e}")
print(f"influx/mouth radius (scaled) at radius 0.01: {slopes[0]:.5f};"
      f" at 0.001: {slopes[1]:.5f}")
print(f"half-way radius, largest gap to collocation: {spectral_error:.2e}")
print(f"flared pore, Phi=1: largest porosity error at closure:"
      f" {exact_error:.2e}")
print(f"flared pore errors at theta=0.5, steps 0.05 and 0.025:"
      f" {errors[0]:.3e}, {errors[1]:.3e}; ratio {error_ratio:.3f}")
for m, run in scan.items():
    print(f"Phi={m:.2f}: trapped fraction {run['void']:.6f};"
          f" divided by 2*Phi^2/3: {limit_ratio[m]:.4f}")
print(f"taper 1-0.5y, Phi=0.10: closes at y={y[taper['node']]:.2f},"
      f" theta={taper['theta']:.5f}")
print(f"explicit update, step {explicit_step:.2f}:"
      f" mouth porosity reaches {porosity:.3e}")
print(f"old-perimeter scheme, step {lag_step:.2f}:"
      f" relative ledger defect {lag_defect:.4e}")
print("all tests passed")
```

Printed output:

```
initial pore radius: 0.50 um; pore depth: 2.0 mm
temperature: 1200 K; molar mass: 0.100 kg/mol
precursor pressure: 100 Pa; total pressure: 1000 Pa
wall reaction velocity: 1.0e-05 m/s
solid molar volume: 1.0e-05 m^3/mol
collision diameter: 0.50 nm; mean free path: 14.92 um
mean molecular speed: 504.05 m/s
initial Knudsen diffusivity: 1.6802e-04 m^2/s
mouth concentration: 1.00227e-02 mol/m^3
gas-to-solid inventory ratio Vm*c0: 1.002e-07
gas response time L^2/D0: 2.3807e-02 s
Thiele modulus: 0.97585
initial effectiveness tanh(Phi)/Phi: 0.76986
initial scaled influx, solver: 0.733120; Phi*tanh(Phi): 0.733117
initial wall growth rate at mouth: 1.0023e-12 m/s
mesh intervals: 200; largest scaled time step: 0.005
closing node: 0 (0 = mouth); scaled closing time: 1.0000000000
sealing time: 4.98868e+05 s = 138.57 h
sealed radius at depth 0.0000 mm: 0.00000 um
sealed radius at depth 0.0200 mm: 0.05202 um
sealed radius at depth 0.1250 mm: 0.12528 um
sealed radius at depth 0.5000 mm: 0.22681 um
sealed radius at depth 2.0000 mm: 0.32264 um
trapped fraction of initial pore volume: 0.28989
same on half the mesh and double step: 0.28987
preform porosity: 0.40 initial, 0.11595 trapped
precursor entering one pore: 1.115443e-10 mol
precursor equivalent of deposit: 1.115443e-10 mol
relative ledger mismatch: 4.4e-16
influx/mouth radius (scaled) at radius 0.01: 0.55260; at 0.001: 0.55157
half-way radius, largest gap to collocation: 6.74e-07
flared pore, Phi=1: largest porosity error at closure: 5.42e-06
flared pore errors at theta=0.5, steps 0.05 and 0.025: 1.378e-04, 3.446e-05; ratio 3.998
Phi=0.05: trapped fraction 0.001604; divided by 2*Phi^2/3: 0.9623
Phi=0.10: trapped fraction 0.006177; divided by 2*Phi^2/3: 0.9265
Phi=0.30: trapped fraction 0.047514; divided by 2*Phi^2/3: 0.7919
Phi=1.00: trapped fraction 0.298547; divided by 2*Phi^2/3: 0.4478
Phi=3.00: trapped fraction 0.704351; divided by 2*Phi^2/3: 0.1174
taper 1-0.5y, Phi=0.10: closes at y=1.00, theta=0.50967
explicit update, step 0.01: mouth porosity reaches -6.055e-05
old-perimeter scheme, step 0.05: relative ledger defect 1.9964e-02
all tests passed
```
